# Conduction and valence shares of gap narrowing in n-type 4H-SiC

## Question

A 4H-SiC crystal contains $N=10^{19}$ ionized donors per cubic centimetre and the same density of conduction electrons. The displacements of its band edges are sought in the form

$$
\Delta E_c=-(A_cx^{1/3}+B_cx^{1/2}),\qquad
\Delta E_v=A_vx^{1/4}+B_vx^{1/2},
$$

where $x=N/(10^{18}\,\mathrm{cm^{-3}})$. Positive energy is upward, so the gap narrows by $\Delta E_v-\Delta E_c$.

The coefficients are to be derived from rough band parameters, not fitted to measurements.

Take $g=3$ equivalent valleys, principal electron masses $0.6$, $0.3$ and $0.3$, one isotropic hole band of mass $m_h=1.0$, and static dielectric constant $\varepsilon=10$. Replace each electron valley by an isotropic parabola of mass $m_e=(0.6\times0.3\times0.3)^{1/3}=0.378$. Work at zero temperature until part (e). Use Hartree atomic units in derivations and meV for energies in the results; 1 hartree is 27,211 meV.

**(a)** Find the exchange displacement of the conduction band, averaged over occupied states.

**(b)** Find the displacement of the valence edge caused by the response of the electron plasma to a hole.

**(c)** Find the displacement of both edges caused by randomly placed, screened donors, to second order.

**(d)** Obtain the coefficients, the displacements at $10^{19}\,\mathrm{cm^{-3}}$ and the two shares. Examine the high-density limit.

**(e)** Estimate the main omissions and decide how firmly the shares are established.

## Model answers

### (a) Exchange among the electrons

Each valley holds two spins, so

$$
N=2g\,\frac{4\pi k_F^3/3}{(2\pi)^3}=\frac{gk_F^3}{3\pi^2},
\qquad k_F=\left(\frac{3\pi^2N}{g}\right)^{1/3}.
$$

Exchange is kept between electrons of the same spin and valley. Exchange between valleys, which requires a large momentum transfer, is neglected. The exchange energy of state $k$ is

$$
\Sigma_x(k)=-\int_{k'<k_F}\frac{d^3k'}{(2\pi)^3}
\frac{4\pi}{\varepsilon|\mathbf k-\mathbf k'|^2}.
$$

With $c$ the cosine of the angle between the two vectors,

$$
\int_{-1}^{1}\frac{dc}{k^2+k'^2-2kk'c}
=\frac{1}{kk'}\ln\left|\frac{k+k'}{k-k'}\right|.
$$

The remaining measure is $k'^2dk'/(4\pi^2)$, which gives

$$
\Sigma_x(k)=-\frac{1}{\pi\varepsilon k}\int_0^{k_F}
k'\ln\left|\frac{k+k'}{k-k'}\right|dk'.
$$

As $k\to0$ the logarithm tends to $2k/k'$, so $\Sigma_x(0)=-2k_F/(\pi\varepsilon)$. At the Fermi surface, set $k'=k_Fp$ and integrate by parts, using $(p^2-1)/2$ as the integral of $p$. The boundary terms vanish, and

$$
\int_0^1p\ln\frac{1+p}{1-p}\,dp
=-\int_0^1\frac{p^2-1}{2}\,\frac{2}{1-p^2}\,dp=1.
$$

Hence $\Sigma_x(k_F)=-k_F/(\pi\varepsilon)$. Exchange therefore does not move the band rigidly. The rigid displacement used here is the average over the occupied sphere:

$$
\langle\Sigma_x\rangle=\frac{3}{k_F^3}\int_0^{k_F}k^2\Sigma_x(k)\,dk
=-\frac{3k_F}{\pi\varepsilon}
\int_0^1\!\!\int_0^1 pq\ln\left|\frac{p+q}{p-q}\right|dp\,dq.
$$

The double integral is twice its part with $q<p$. The inner integral over $q$ is then $p^2$ by the result above, scaled by $p$. The double integral is thus $2\int_0^1p^3dp=1/2$, and

$$
\boxed{\langle\Sigma_x\rangle=-\frac{3k_F}{2\pi\varepsilon}}\propto N^{1/3}.
$$

### (b) A hole in the electron plasma

A hole attracts electrons, and their response lowers its energy. Hole energy is measured downward from the valence edge, so this lowering moves the edge upward in the electron energy diagram.

Represent the plasma by one mode at each wave number $q$:

$$
\omega_p^2=\frac{4\pi N}{\varepsilon m_e},\qquad
\omega_q^2=\omega_p^2+\left(\frac{q^2}{2m_e}\right)^2.
$$

The second term gives the mode the recoil energy of a free electron at large $q$.

Its strength follows from the high-frequency response. Free electrons driven by a potential of wave number $q$ have density response $Nq^2/(m_e\omega^2)$. A mode with squared density amplitude $S_q$ per unit volume responds as $2\omega_qS_q/\omega^2$ at high frequency. Equating the two gives $S_q=Nq^2/(2m_e\omega_q)$. The squared coupling to the hole is

$$
|M_q|^2=\left(\frac{4\pi}{\varepsilon q^2}\right)^2S_q
=\frac{4\pi}{\varepsilon q^2}\,\frac{\omega_p^2}{2\omega_q}.
$$

A hole initially at rest can virtually excite a mode and recoil with energy $q^2/(2m_h)$. Second-order perturbation theory gives the upward edge displacement

$$
\Delta_p=\int\frac{d^3q}{(2\pi)^3}
\frac{|M_q|^2}{\omega_q+q^2/(2m_h)}
=\frac{1}{\pi\varepsilon}\int_0^\infty
\frac{\omega_p^2\,dq}{\omega_q[\omega_q+q^2/(2m_h)]}.
$$

The prefactor is $(4\pi/\varepsilon)(1/2)/(2\pi^2)=1/(\pi\varepsilon)$. Put $q=\sqrt{2m_e\omega_p}\,y$ and $w=\sqrt{1+y^4}$. Then $\omega_q=\omega_pw$, the recoil energy is $\omega_py^2m_e/m_h$, and

$$
\boxed{\Delta_p=\frac{\sqrt{2m_e\omega_p}}{\pi\varepsilon}\,I},\qquad
I=\int_0^\infty\frac{dy}{w[w+(m_e/m_h)y^2]}.
$$

The integral does not depend on density. Since $\omega_p\propto N^{1/2}$, the displacement varies as $N^{1/4}$.

### (c) Scattering by random donors

In the Thomas-Fermi approximation the inverse screening length is fixed by the density of states at the Fermi energy $E_F=k_F^2/(2m_e)$:

$$
\kappa^2=\frac{4\pi}{\varepsilon}\frac{dN}{dE_F}
=\frac{4\pi}{\varepsilon}\,\frac{gk_F^2}{\pi^2}\,\frac{m_e}{k_F}
=\frac{4gm_ek_F}{\pi\varepsilon}.
$$

A donor acts on a carrier through $V_q=\mp4\pi/[\varepsilon(q^2+\kappa^2)]$, with the upper sign for an electron and the lower for a hole. The uniform component is cancelled by the neutralizing electrons. For independent random positions, cross terms between different donors average to zero at $q\ne0$, and the squared potentials add. A carrier of mass $m$ at its band edge therefore changes energy by

$$
\delta E=-N\int\frac{d^3q}{(2\pi)^3}\frac{V_q^2}{q^2/(2m)}
=-\frac{16Nm}{\varepsilon^2}\int_0^\infty\frac{dq}{(q^2+\kappa^2)^2}.
$$

With $q=\kappa\tan\theta$ the integral becomes $\kappa^{-3}\int_0^{\pi/2}\cos^2\theta\,d\theta=\pi/(4\kappa^3)$, so

$$
\boxed{\delta E=-\frac{4\pi Nm}{\varepsilon^2\kappa^3}}.
$$

The potential enters squared, so attraction and repulsion both lower the carrier energy at this order. The conduction edge moves down and the valence edge moves up. Because $\kappa^3\propto N^{1/2}$, both displacements vary as $N^{1/2}$, in the ratio $m_h/m_e$.

### (d) Numerical result and limit

One bohr is $0.5292\times10^{-8}$ cm, so $N=1.482\times10^{-6}$ per cubic bohr. Then

$$
k_F=0.02446,\qquad
\kappa=\sqrt{\frac{12(0.378)(0.02446)}{10\pi}}=0.0594,
$$

both in inverse bohr. The exchange magnitude is

$$
\frac{3(0.02446)}{20\pi}\times27{,}211\ \mathrm{meV}=31.8\ \mathrm{meV}.
$$

The plasmon energy is 60.4 meV, which makes the prefactor of $\Delta_p$ equal to 35.5 meV. Numerical quadrature gives $I=0.98$ and $\Delta_p=34.8$ meV. The electron-donor term is

$$
\frac{4\pi(1.482\times10^{-6})(0.378)}{100(0.0594)^3}
\times27{,}211\ \mathrm{meV}=9.1\ \mathrm{meV}.
$$

Multiplication by $m_h/m_e$ gives 24.2 meV for holes. The same formulas at $x=1$ give the coefficients

$$
A_c=14.75,\quad B_c=2.89,\quad A_v=19.58,\quad B_v=7.64\quad\text{(meV)}.
$$

At $x=10$,

$$
\begin{aligned}
\Delta E_c&=-(31.8+9.1)=-40.9\ \mathrm{meV},\\
\Delta E_v&=34.8+24.2=59.0\ \mathrm{meV}.
\end{aligned}
$$

**The model gives a narrowing of 99.9 meV, or about 0.10 eV. The conduction edge supplies 41% and the valence edge 59%.**

At high density the $N^{1/2}$ terms dominate these formulas. The conduction share then tends to

$$
\frac{B_c}{B_c+B_v}=\frac{m_e}{m_e+m_h}=\frac{0.378}{1.378}=27\%.
$$

This limit is purely formal. The conduction donor term overtakes exchange only near $2\times10^{22}\ \mathrm{cm^{-3}}$, beyond any realistic doping, and at $10^{20}\ \mathrm{cm^{-3}}$ the formulas still give a conduction share of 41%. Towards low density the formulas send the conduction share to zero, because $N^{1/4}$ falls most slowly. That limit is not physical: electrons bind to donors before it is reached, and the assumed plasma disappears.

### (e) How firm are the shares?

**Electron correlation and the definition of the edge.** Exchange is $-42.4$ meV at the band bottom and $-21.2$ meV at the Fermi surface, against the average of $-31.8$ meV. Correlation among the electrons can be estimated in the random-phase approximation (RPA). With $\varepsilon_r(q,i\omega)$ the dielectric function of the electron gas relative to $\varepsilon$, the correlation energy per electron is

$$
e_c=\frac1N\int_0^\infty\frac{q^2dq}{2\pi^2}
\int_0^\infty\frac{d\omega}{2\pi}
[\ln\varepsilon_r-(\varepsilon_r-1)].
$$

Quadrature with the Lindhard response, followed by numerical differentiation, gives $d(Ne_c)/dN\approx-11.6$ meV. This is a shift of the chemical potential, so it belongs with exchange at the Fermi surface. Their sum is $-32.8$ meV. Its closeness to the average exchange used above is an accident of this density and does not justify the average: exchange varies as $N^{1/3}$, but correlation does not. Adding correlation to the average would mix two definitions.

The conduction result in part (d) already contains a milder mixture, because its donor term belongs to the band bottom. Averaged over occupied states, the second-order donor term is $-6.6$ meV instead of $-9.1$ meV. The conduction displacement is then $-38.4$ meV and its share 39%. With both terms taken at the band bottom, they are $-51.5$ meV and 47%.

**Plasma response.** The single mode can be replaced by the full RPA response:

$$
\Delta_p=\frac{2}{\pi^2\varepsilon}\int_0^\infty dq
\int_0^{\pi/2}d\theta
\left[1-\frac{1}{\varepsilon_r(q,i\omega)}\right],
\qquad \omega=\frac{q^2}{2m_h}\tan\theta.
$$

Quadrature gives 33.9 meV instead of 34.8 meV, so the single mode is adequate here at zero temperature.

**Screening and anisotropy.** Thomas-Fermi theory uses the long-wave response at every $q$. Here $\kappa=2.4k_F$, so shorter waves matter, and the static Lindhard response to them is weaker. Using it in the integral of part (c) multiplies both donor terms by 1.40. The displacements become $-44.5$ and $68.6$ meV, and the conduction share 39%.

For ellipsoidal valleys, rescaling each wave-vector component by $\sqrt{m_i/m_e}$ makes the Fermi surface spherical and multiplies exchange by

$$
\int_0^1\frac{m_e\,dc}{0.6c^2+0.3(1-c^2)}
=\frac{0.378}{0.3}\int_0^1\frac{dc}{1+c^2}
=1.26\,\frac{\pi}{4}=0.99.
$$

This correction is negligible beside the others.

**Strong donor scattering.** Let $u$ be $r$ times the zero-energy wave function near one donor, and let $s=\kappa r$. The radial equation is

$$
\frac{d^2u}{ds^2}=\mp G\frac{e^{-s}}{s}u,\qquad
G=\frac{2m}{\varepsilon\kappa}.
$$

The coupling $G$ is 1.27 for electrons and 3.37 for holes. Numerical integration shows that an attractive donor first binds a state at $G=1.68$. Neither coupling is small.

The equation also gives the scattering length $a$. Independent donors shift a carrier by $2\pi Na/m$, from which the first-order part, with $a_1=\mp G/\kappa$, must be removed because the background cancels it. The resulting edge displacements are $-36.5$ meV for conduction, where second order gave $-9.1$ meV, and $+8.4$ meV for valence, where it gave $+24.2$ meV. If both replacements were made, the displacements would be $-68.2$ and $43.2$ meV, and the conduction share would rise to 61%. This again combines average exchange with a donor term at the band bottom. Averaged over occupied states, the full conduction donor term is smaller, and its value depends on the definition of the shift. If each level moves in proportion to $\sum_l(2l+1)\delta_l$, where $\delta_l$ are the scattering phase shifts, the term is $-14.8$ meV and the share would be 52%. The real part of the forward scattering amplitude, which has $\tfrac12\sin2\delta_l$ in place of $\delta_l$, gives $-7.4$ meV and 48%.

These replacements do not form a better theory. The electron scattering length is $-76$ bohr and the mean donor spacing $N^{-1/3}$ is 88 bohr, so the donors do not scatter independently. The electron result also depends strongly on the screening. With the static Lindhard response the binding threshold falls to $G=1.32$, just above the electron coupling, and the scattering length grows to about $-500$ bohr. The independent-donor formula would then give a donor term of about $-320$ meV at the conduction edge, far outside its range of validity. None of these shares is therefore an estimate of the true one. The replacements do show that the second-order result cannot establish which edge moves more.

**Temperature.** At 300 K the thermal energy is 25.9 meV, above the zero-temperature Fermi energy of 21.5 meV. With the density and unshifted parabolic bands held fixed, the chemical potential $\mu$ lies 9.3 meV below the conduction edge. The gas is not strongly degenerate.

Averaging the exchange kernel of part (a) with Fermi occupations for both electrons gives $-10.4$ meV. The thermal screening formula $\kappa^2=(4\pi/\varepsilon)\,\partial N/\partial\mu$ gives $\kappa=0.0404$ inverse bohr. To include this screening in the plasma mode, use

$$
\omega_q^2=\omega_p^2(1+q^2/\kappa^2)+(q^2/2m_e)^2.
$$

The valence plasma term is then 29.0 meV. With the same mode and zero-temperature screening it is 31.7 meV. Thermal excitation of the modes is omitted.

The second-order donor terms scale as $\kappa^{-3}$ and would become $-29.0$ and $+76.7$ meV. They are not usable predictions: the electron coupling is now 1.87, above the binding threshold, and the hole coupling is larger still. Inserting them would give a conduction share of 27%, another sign that the division is not settled at room temperature.

**The real material.** Nitrogen-doped 4H-SiC with donor densities around $10^{19}\,\mathrm{cm^{-3}}$ is used in conducting substrates and contact regions. The masses and dielectric constant above are rough typical values, and the single isotropic hole band is a simplification. Changing the hole mass alone to 0.7 or 1.4 changes the model's conduction share to about 45% or 37%. A narrowing of 0.10 eV is about 3% of a gap of roughly 3.2 eV.

Full ionization is also doubtful. The effective donor radius is $a^*=\varepsilon/m_e=26.5$ bohr, so $N^{1/3}a^*=0.30$, only a little above the rough value 0.25 at which the metal-insulator transition is expected. If half of $10^{19}$ donors per cubic centimetre were ionized, $x=5$ would give a narrowing of 78 meV, with neutral donors ignored. Band tails and several valence bands are also absent. So are the dynamics of the polar lattice: a model with one transverse phonon energy of 98 meV and a high-frequency dielectric constant of 6.5 raises the zero-temperature plasma term by only about 2 meV.

The 41:59 division is therefore the answer of the zero-temperature, leading-order model. The same model gives the narrowing of about 0.1 eV. Because donor scattering is strong, the estimates above establish neither the exact size of the narrowing in a real crystal nor its shares at 300 K.

Numbers in the example were calculated in double precision.
